# Operation Counts and Crossover Sizes for Four Routes to TDDFT Spectra, part 1

(Sections cited here and not found follow in the second part.)

## Definitions and conventions

Hartree atomic units are used. The system is closed-shell with real orbitals, treated by time-dependent density functional theory with an adiabatic kernel and no exact exchange. It consists of \(N\) units, each adding \(o\) occupied orbitals, \(v\) virtual orbitals and \(a\) auxiliary functions:

\[
N_o=oN,\quad N_v=vN,\quad N_b=N_o+N_v,\quad M=aN,\quad n=N_oN_v=ovN^2 .
\]

The diagonal matrix \(D\) holds the orbital energy differences \(\varepsilon_a-\varepsilon_i\). The matrix \(K\) holds the kernel between orbital products and is taken as positive and factorized, \(K=BB^T\), with \(B\) of size \(n\times M\). The vector \(d\) holds the dipole elements \(d_{ia}\).

Let a perturbation \(-E\,d\) oscillate as \(e^{-izt}\), with \(z=\omega+i\eta\). The first-order orbital amplitudes \(X\) and \(Y\) belong to \(e^{-izt}\) and to its conjugate partner. Both spins contribute to the induced density, so the induced potential is \(2K(X+Y)\), and

\[
DX+2K(X+Y)-zX=Ed,\qquad DY+2K(X+Y)+zY=Ed .
\]

With \(P=X+Y\) and \(Q=X-Y\), the sum and the difference are

\[
(D+4K)P-zQ=2Ed,\qquad DQ-zP=0 .
\]

Insert \(Q=zD^{-1}P\) into the first equation, set \(P=D^{1/2}F\), and multiply from the left by \(D^{1/2}\):

\[
(\Omega-z^2)F=2Es,\qquad \Omega=D^2+4D^{1/2}KD^{1/2},\qquad s=D^{1/2}d .
\]

This \(\Omega\) is the Casida matrix; its eigenvalues are the squared excitation energies \(\omega_I^2\). The induced dipole is \(2d^TP=2s^TF\), with the 2 from spin, so the polarizability is \(\alpha=4G\), where

\[
G(\omega)=s^T(\Omega-z^2)^{-1}s=\sum_I\frac{g_I^2}{\omega_I^2-z^2},\qquad \sum_I g_I^2=s^Ts\equiv S_0 .
\]

The task is to obtain the spectrum for \(\omega\le\omega_w\) with half-width \(\eta\). All excitation energies lie below \(\Lambda\). The quantities \(\omega_w\), \(\eta\) and \(\Lambda\) do not change with \(N\). A line carrying all the weight \(S_0\) at \(\omega\) has height \(S_0/(2\omega\eta)\) for \(\eta\ll\omega\), so an error \(\Delta G\) is measured by

\[
\delta=\frac{2\omega\eta}{S_0}|\Delta G| ,
\]

with tolerance \(\epsilon\) and \(L=\ln(4/\epsilon)\).

A cost is a number of real additions, multiplications and divisions in dense algebra. The ground state and the factor \(B\) are taken as given. Forming \(B\) by a dense transformation of three-index integrals would add about \(2N_b^2N_oM+2N_bN_oN_vM\propto N^4\) to full diagonalization, Davidson and Lanczos alike. This leaves their mutual crossovers unchanged, but with the parameters below it is \(3.5\times10^5N^4\) and exceeds the Lanczos budget for \(N\) above about 140. These figures take the fitting metric as already contained in the integrals; applying it to \(B\) by a triangular solve adds \(nM^2\approx2.3\times10^5N^4\) and lowers that size to about 85. The operation count is not a run time, and algorithms that exploit locality have other exponents. Lanczos and real time are run three times, once per field direction.

The example uses round model parameters: \(o=4\), \(v=16\), \(a=60\), \(\Lambda=2\), \(\omega_w=0.4\) hartree (10.9 eV), \(\eta=0.005\) hartree (0.136 eV) and \(\epsilon=10^{-4}\), hence \(L=10.6\). Three limits of these choices matter. Real bases of this size reach higher: valence-only LDA with cc-pVDZ gives \(\Lambda\approx4.6\) hartree for water (\(o=4\), \(v=19\)) and 3.6 to 3.7 for ethylene (other bases of the same size give 4.4 to 4.7 for water), which lengthens the Lanczos and real-time budgets in proportion. Also, \(\delta\) is measured against the whole weight \(S_0\), of which the window holds little: in the band model below, \(\epsilon=10^{-4}\) allows an error of about 2 to 5% of the highest value of \(\operatorname{Im}G\) at the window top, depending on the random draw, and twice as much at \(\omega=0.2\) hartree. Finally, standard fitting sets for water have 71 to 116 functions rather than 60, which raises the leading Lanczos crossover with full diagonalization, proportional to \(a^{1/3}\), by up to a quarter.

## Back-of-envelope argument

Full diagonalization costs about \(n^3\propto N^6\). Davidson iteration finds individual eigenvectors. In a fixed window their number is a fixed fraction of \(n\), so keeping them orthogonal costs about \(n\cdot n^2\), again \(N^6\).

Lanczos and real time never separate the eigenvectors. To resolve \(\eta\) in a spectrum of width \(\Lambda\) they need about \(\Lambda/\eta=400\) steps, whatever the size. Multiplying a vector by \(B^T\) and then by \(B\) costs \(4nM\propto N^3\). With three directions, Lanczos equals full diagonalization when

\[
\tfrac43n^3=3\cdot400\cdot4nM\;\Rightarrow\; n^2=3600M\;\Rightarrow\; N^3=\frac{3600\cdot60}{64^2}\approx53,\quad N\approx4 .
\]

A real-time step with four Hamiltonian evaluations, each about four times as dear as a Lanczos step, raises \(N^3\) by 16 and gives \(N\approx9\). Lanczos and real time scale alike, so no large-\(N\) crossover between them is expected. The cube root makes the sizes insensitive to the guesses, but the number of steps and the Davidson prefactor need a derivation.

## Full diagonalization

Building one triangle of \(\Omega\) takes \(n^2/2\) scalar products of length \(M\), each of \(2M\) operations: \(n^2M\) in all.

Householder reflections then bring \(\Omega\) to tridiagonal form. When the remaining block has size \(r\), multiplying it by a vector costs \(2r^2\). The symmetric rank-two update changes \(r^2/2\) elements with four operations each, another \(2r^2\). To leading order \(\sum_r4r^2=\tfrac43n^3\).

The spectrum does not need the eigenvectors themselves. The reflections can be applied to the three vectors \(s\), and the rotations that diagonalize the tridiagonal matrix to the resulting three rows. If each eigenvalue takes a bounded number of sweeps, this is of order \(n^2\) and is dropped. In the model below it is about \(40n^2\), or 4% of the total at \(N=3\) and under 2% at \(N=5\):

\[
C_{\rm full}=\tfrac43n^3+n^2M .
\]

## Number of roots and the Davidson cost

Let the occupied levels fill a band of width \(W_o\) uniformly, and the virtual levels a band of width \(W_v\) above a gap \(g\). A pair at depths \(x\) and \(y\) in the two bands has energy \(g+x+y\). Pairs inside the window fill the triangle \(x+y\le\omega_w-g\) in a rectangle of area \(W_oW_v\). Their fraction is

\[
f=\frac{(\omega_w-g)^2}{2W_oW_v},\qquad \omega_w-g\le\min(W_o,W_v).
\]

For \(g=0.2\), \(W_o=0.4\) and \(W_v=1.2\) hartree, \(f=0.04/0.96=0.0417\). Since \(K\) is positive, \(\Omega-D^2\) is positive, and by the min-max principle no ordered eigenvalue of \(\Omega\) lies below its counterpart in \(D^2\). Thus \(m=fn\) is an upper estimate of the number of excitations in the window. This rests on the assumed positivity of \(K\); a local exchange kernel is negative, so a real adiabatic \(K\) need not be positive. For water with valence-only LDA and cc-pVDZ, more than half of the eigenvalues of \(K\) are negative, and leaving them out shifts the excitations in the window by up to \(2\times10^{-3}\) hartree. In the model with coupling, 62 excitations lie inside for 65 pairs at \(N=5\).

Let block Davidson, without restarts, use \(p\) basis vectors per root, \(s_D=pm\) in total, added in \(p\) blocks of \(m\). The costs are:

- Products with \(\Omega\): \(4nM\) per vector, \(4nMs_D\) in all.
- Orthogonalization: against \(j\) earlier vectors, overlaps and subtraction cost \(4nj\). Done twice and summed over \(j\), this is \(4ns_D^2\).
- Projected matrix: block \(b\) costs \(2n(bm)m\). The sum over \(b\) is \(nm^2p(p+1)=ns_D^2(1+1/p)\).
- Residuals: two products per block, \(4n(bm)m\), sum to \(2ns_D^2(1+1/p)\).
- Projected eigenproblem of size \(bm\): \(\tfrac43(bm)^3\) for the reduction and \(2(bm)^2m\) for transforming \(m\) vectors back.

The sums \(\sum b^3=p^2(p+1)^2/4\) and \(\sum b^2=p(p+1)(2p+1)/6\) give

\[
C_{\rm Dav}=4nMs_D+\Big(7+\frac3p\Big)ns_D^2+\Big[\frac{p^2(p+1)^2}{3}+\frac{p(p+1)(2p+1)}{3}\Big]m^3 .
\]

Because \(s_D\) and \(m\) are proportional to \(n\), the last two terms grow as \(N^6\).

The stopping rule follows from the residual \(r=\Omega u-\vartheta u\) of a normalized vector. Expanded in eigenvectors with coefficients \(c_I\), \(|r|^2=\sum_Ic_I^2(\omega_I^2-\vartheta)^2\ge\min_I(\omega_I^2-\vartheta)^2\). Some eigenvalue therefore lies within \(|r|\) of \(\vartheta\), and the line error is at most about \(|r|/(2\omega)\). The limit was set at \(2.5\times10^{-4}\) hartree, a twentieth of \(\eta\). The observed errors were near \(10^{-7}\) hartree or less. They are far smaller because \(\vartheta=u^T\Omega u\) is stationary at an eigenvector, so its error is of second order in the error of \(u\).

The runs used 3.00 to 3.07 vectors per root for \(N=3\) to 5, and 3.02 for a window top of 0.5 hartree at \(N=4\). The estimate takes \(p=4\), the next integer above the largest value, and so overstates the Davidson cost for this model. A kernel that mixes the pairs more strongly may need more vectors.

## Lanczos steps for a given resolution

Starting from \(q=s/\sqrt{S_0}\), \(k\) Lanczos steps build an orthonormal basis \(V\) and a tridiagonal matrix \(T=V^T\Omega V\) with

\[
\Omega V=VT+\beta_kv_{k+1}e_k^T .
\]

Since \(T\) is tridiagonal, \(e_k^TT^je_1=0\) for \(j<k-1\). Repeated use of the relation then gives \(\Omega^jq=VT^je_1\) for \(j\le k-1\). For \(i,j\le k-1\),

\[
q^T\Omega^{i+j+1}q=(VT^ie_1)^T\Omega(VT^je_1)=e_1^TT^{i+j+1}e_1 .
\]

All moments up to degree \(2k-1\) are therefore reproduced: one step supplies two moments.

The exact \(G\) and its approximation \(S_0e_1^T(T-z^2)^{-1}e_1\) are both averages of \(h(x)=1/(x-z^2)\) with total weight \(S_0\) on \([0,\Lambda^2]\). Any polynomial of degree \(2k-1\) can be subtracted from \(h\) without changing the difference of the averages, so

\[
|\Delta G|\le2S_0\max_{0\le x\le\Lambda^2}|h(x)-\text{polynomial}(x)| .
\]

To choose the polynomial, write \(x=\Lambda^2(1+t)/2\) and \(z=\Lambda\cos\varphi\) with \(\varphi=\theta-i\tau\), \(\tau>0\). Then \(z^2=\Lambda^2(1+w)/2\) with \(w=\cos2\varphi\), and \(h=(2/\Lambda^2)/(t-w)\). Put \(c=e^{-2i\varphi}\), so that \(|c|=e^{-2\tau}\) and \(w=(c+1/c)/2\). Summing geometric series with \(t=\cos\chi\) and \(T_j(t)=\cos j\chi\) gives

\[
1+2\sum_{j\ge1}c^jT_j(t)=\frac{1-c^2}{1-2ct+c^2}=\frac{(1/c-c)/2}{w-t}=\frac{i\sin2\varphi}{w-t}.
\]

Cutting the series after \(j=2k-1\) leaves an error in \(1/(w-t)\) of at most \(2e^{-4k\tau}/[(1-e^{-2\tau})|\sin2\varphi|]\). With the factors \(2/\Lambda^2\) and \(2S_0\),

\[
|\Delta G|\le\frac{8S_0\,e^{-4k\tau}}{\Lambda^2|\sin2\varphi|(1-e^{-2\tau})} .
\]

The imaginary part of \(z=\Lambda\cos(\theta-i\tau)\) is \(\eta=\Lambda\sin\theta\sinh\tau\). Further, \(|\sin2\varphi|=2|\sin\varphi||z|/\Lambda\), with \(|z|\ge\omega\) and \(|\sin\varphi|\ge\sin\theta\). Therefore

\[
\delta\le\frac{8\eta\,e^{-4k\tau}}{\Lambda\sin\theta(1-e^{-2\tau})}
=\frac{8\sinh\tau\,e^{-4k\tau}}{2e^{-\tau}\sinh\tau}=4e^{-(4k-1)\tau},\qquad \tau\ge\operatorname{arsinh}\frac{\eta}{\Lambda}.
\]

The tolerance is guaranteed when \((4k-1)\tau\ge L\), that is, for

\[
k=\frac14\left[1+\frac{L}{\operatorname{arsinh}(\eta/\Lambda)}\right]\approx\frac{\Lambda L}{4\eta} .
\]

In the example \(2\times10.6/(4\times0.005)\approx1060\) steps. In exact arithmetic the iteration ends after at most \(n\) steps, so

\[
C_{\rm Lan}=3\min(k,n)\,4nM .
\]

The bound does not give the typical number of steps. At \(N=3\) the tolerance was reached after 48 steps for \(\eta=0.04\) hartree, where 133 are guaranteed, and after 72 for \(\eta=0.02\) hartree, where 266 are guaranteed. The error was checked only at every fourth step, so these counts have a resolution of 4 steps. The needed steps grew by about 1.5 on halving \(\eta\), not by 2. The cause was not investigated, and the test system has only 576 lines, so these counts need not carry over to large \(N\). These runs did not reorthogonalize the basis, and the bound held at every tested \(k\), with an allowance of \(10^{-11}\) for rounding.

This part has derived operation counts for full diagonalization, Davidson and Lanczos, including a number of Lanczos steps that guarantees the tolerance. What remains is the cost of real-time propagation and the comparison of all four methods, with the system sizes at which they cross.

Numerical values quoted here were computed with a short program.
